# Why a Thin AlN Interlayer Raises Low-Temperature AlGaN/GaN Channel Mobility: verification in Python

```python
# Result under test: alloy disorder in a barrier gives a 2D electron the rate
#   1/tau = m * Omega * U^2 * x(1-x) / hbar^3 * integral_alloy psi^4 dz,
# and a thin AlN interlayer suppresses that integral.
# psi(z): subband function, GaN at z > 0; Omega: volume per cation;
# U: potential of an Al site relative to a Ga site; x: Al fraction.
# Working units: eV and nm; sheet densities in nm^-2 (1 nm^-2 = 1e14 cm^-2).
import numpy as np
from types import SimpleNamespace
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal

HBAR = sc.hbar / sc.e                                  # eV s
H2M0 = sc.hbar**2 / sc.m_e / sc.e * 1e18               # hbar^2/m0, eV nm^2
E2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9           # Gaussian e^2, eV nm

# Rough typical model parameters
MASS, EPS = 0.20, 9.0
X, U = 0.25, 1.9
SHEET = 0.50              # polarization sheet of AlN on GaN; linear in x
NS, ND = 0.05, 0.02       # channel and buffer-acceptor sheet densities
T_AIN, D_BAR = 1.0, 10.0  # interlayer and barrier thickness
A_LAT, C_LAT = 0.319, 0.5185
MU_OTHER, MU_PHONON = 3.0e4, 2.0e3
ROUGH_H, ROUGH_L = 0.10, 5.0

AREA = np.sqrt(3) / 2 * A_LAT**2
LAYER = C_LAT / 2
OMEGA = AREA * LAYER
C = 4 * np.pi * E2 / EPS
H2M = H2M0 / MASS
KF = np.sqrt(2 * np.pi * NS)
EF = H2M * KF**2 / 2


def lowest(potential, dz, mass_mid):
    """Two lowest energies and ground-state density, finite differences."""
    hop = H2M0 / (2 * mass_mid * dz**2)
    diagonal = np.r_[hop[0], hop] + np.r_[hop, hop[-1]] + potential
    energy, vec = eigh_tridiagonal(diagonal, -hop, select='i',
                                   select_range=(0, 1))
    return energy, vec[:, 0]**2 / dz


def solve(xi=X, t=0.0, sheet=None, mass_i=MASS, dz=0.02):
    """Self-consistent Hartree subband with interlayer Al fraction xi."""
    sheet = SHEET * xi if sheet is None else sheet
    z = np.round(-8 + dz * np.arange(round(30 / dz) + 1), 9)
    mid = z[:-1] + dz / 2
    i0, it = round(8 / dz), round((8 - t) / dz)
    right_of_0 = np.heaviside(z, 0.5)
    right_of_t = np.heaviside(np.round(z + t, 9), 0.5)
    inter, barrier = right_of_t - right_of_0, 1 - right_of_t
    edge = U * (xi * inter + X * barrier)
    in_inter = (mid < 0) & (mid > -t)
    charge = np.where(mid > 0, 0, np.where(in_inter, sheet, SHEET * X))
    mass_mid = np.where(in_inter, mass_i, MASS)
    dens = np.where(z > 0, z**2 * np.exp(-1.3 * np.abs(z)), 0)
    dens /= dens.sum() * dz
    for _ in range(400):
        to_right = 1 - np.cumsum(dens)[:-1] * dz
        slope = C * (ND + NS * to_right - charge)
        pot = np.r_[0, np.cumsum(slope) * dz]
        pot -= pot[i0]
        energy, new = lowest(pot + edge, dz, mass_mid)
        error = np.max(np.abs(new - dens))
        if error < 1e-9:
            break
        dens = dens + 0.4 * (new - dens)
    assert error < 1e-9, "Hartree iteration did not converge"
    return SimpleNamespace(
        E0=energy[0], E1=energy[1], z=z, mid=mid, dz=dz, dens=new,
        slope=slope, xi=xi, t=t, sheet=sheet, d0=new[i0], dt=new[it],
        P_bar=np.sum(new * barrier) * dz, P_int=np.sum(new * inter) * dz,
        I_bar=np.sum(new**2 * barrier) * dz,
        I_int=np.sum(new**2 * inter) * dz)


def alloy_width(s):
    """hbar/tau in eV from the fourth-power formula."""
    disorder = X * (1 - X) * s.I_bar + s.xi * (1 - s.xi) * s.I_int
    return OMEGA * U**2 * disorder / H2M


def mobility(width):
    """cm^2/Vs from hbar/tau in eV."""
    return sc.e * (HBAR / width) / (MASS * sc.m_e) * 1e4


def combine(*mobilities):
    return 1 / sum(1 / m for m in mobilities)


plain = solve()
ain = solve(1.0, T_AIN)
w_plain, w_ain = alloy_width(plain), alloy_width(ain)

# Only one subband is filled
for s in (plain, ain):
    assert s.E1 - s.E0 > EF

# Flat-barrier matching formulas against a diagonalized model well
dz = 0.02
z = np.round(-8 + dz * np.arange(1501), 9)
flat_errors = []
for thick, high, low in ((0.0, 0.5, 0.5), (0.6, 1.9, 0.5)):
    h0 = np.heaviside(z, 0.5)
    ht = np.heaviside(np.round(z + thick, 9), 0.5)
    v = 0.09 * np.maximum(z, 0) + high * (ht - h0) + low * (1 - ht)
    en, rho = lowest(v, dz, np.full(1500, MASS))
    k1, k2 = np.sqrt(2 * (np.array([high, low]) - en[0]) / H2M)
    trans = 1 / (np.cosh(k1 * thick) + k2 / k1 * np.sinh(k1 * thick))
    rho0 = rho[round(8 / dz)]
    p_num = np.sum(rho * (1 - ht)) * dz
    i_num = np.sum(rho**2 * (1 - ht)) * dz
    flat_errors += [abs(rho0 * trans**2 / (2 * k2) / p_num - 1),
                    abs(rho0**2 * trans**4 / (4 * k2) / i_num - 1)]
assert max(flat_errors) < 0.01

# Force balance, and the closed form of the force on the GaN side
forces = []
for s in (plain, ain):
    rho_mid = (s.dens[1:] + s.dens[:-1]) / 2
    smooth = np.sum(rho_mid * s.slope) * s.dz
    steps = -U * s.xi * s.d0 + U * (s.xi - X) * s.dt
    gan = np.sum((rho_mid * s.slope)[s.mid > 0]) * s.dz
    p_gan = 1 - s.P_bar - s.P_int
    closed = C * (ND * p_gan + NS * p_gan**2 / 2)
    assert abs(smooth + steps) < 0.01 * gan
    assert abs(closed / gan - 1) < 0.01
    forces.append(gan)

# Matching estimate against the full solution; barrier heights are taken
# at mid-interlayer for AlN and at the near edge for AlGaN
estimates = []
for s in (plain, ain):
    field = C * (s.sheet - NS - ND)
    k1 = np.sqrt(2 * (U * s.xi + field * s.t / 2 - s.E0) / H2M)
    k2 = np.sqrt(2 * (U * X + field * s.t - s.E0) / H2M)
    trans = 1 / (np.cosh(k1 * s.t) + k2 / k1 * np.sinh(k1 * s.t))
    estimates.append((k1, k2, trans, s.d0**2 * trans**4 / (4 * k2)))
    assert 0.5 < estimates[-1][3] / s.I_bar < 2

# Random cation lattice, each site's potential spread evenly over the
# thickness of its layer: matrix elements by FFT, explicit final-state sum
rng = np.random.default_rng(7)
N, LAYERS, SAMPLES = 256, 10, 120
side = np.sqrt(AREA)
cumulative = np.cumsum(plain.dens) * plain.dz
at_edges = np.interp(-LAYER * np.arange(LAYERS + 1),
                     plain.z + plain.dz / 2, cumulative)
in_layer = (at_edges[:-1] - at_edges[1:]).astype(np.float32)
k_axis = 2 * np.pi * np.fft.fftfreq(N, side)
dk = k_axis[1]
shift = round(KF / dk)
k_start = shift * dk
kx, ky = np.meshgrid(k_axis, k_axis, indexing='ij')
k_abs = np.hypot(kx, ky)
k_safe = np.where(k_abs > 0, k_abs, 1)
spread = H2M * k_start * dk
delta = np.exp(-(H2M * (k_abs**2 - k_start**2) / 2 / spread)**2 / 2)
delta /= spread * np.sqrt(2 * np.pi)
mean_square = np.zeros((N, N))
for _ in range(SAMPLES):
    sheet_pot = np.zeros((N, N), dtype=np.float32)
    for weight in in_layer:
        is_al = rng.random((N, N), dtype=np.float32) < X
        sheet_pot += weight * (is_al - np.float32(X))
    mean_square += np.abs(U * np.fft.fft2(sheet_pot) / N**2)**2 / SAMPLES
w_lattice = 0.0
for axis, k_par in ((0, kx), (1, ky)):
    element = np.roll(mean_square, shift, axis=axis)
    w_lattice += np.pi * np.sum(element * delta * (1 - k_par / k_safe))
assert abs(w_lattice / w_plain - 1) < 0.07   # noise plus finite layer width

# Mesh convergence
mesh_shift = [abs(alloy_width(solve(s.xi, s.t, dz=0.01)) / w - 1)
              for s, w in ((plain, w_plain), (ain, w_ain))]
assert max(mesh_shift) < 0.02

# Separate causes of the suppression
step_only = plain.I_bar / (ain.I_bar + ain.I_int)
beyond = np.heaviside(np.round(-plain.z - T_AIN, 9), 0.5)
clean_only = plain.I_bar / (np.sum(plain.dens**2 * beyond) * plain.dz)
no_field = solve(1.0, T_AIN, sheet=SHEET * X)
field_gain = no_field.I_bar / ain.I_bar
assert step_only > 1 and clean_only > 1 and field_gain > 1

# Thickness, purity and tunnelling mass
scan = [(t, mobility(alloy_width(solve(1.0, t)))) for t in (0.5, 1.0, 1.5)]
assert mobility(w_plain) < scan[0][1] < scan[1][1] < scan[2][1]
impure = [(xi, mobility(alloy_width(solve(xi, T_AIN)))) for xi in (0.9, 0.5)]
assert min(m for _, m in impure) > mobility(w_plain)
masses = [(m, mobility(alloy_width(solve(1.0, T_AIN, mass_i=m))))
          for m in (0.14, 0.30)]

# Static screening and roughness, sized with the same subband functions
theta = (np.arange(48) + 0.5) * np.pi / 48
q_values = 2 * KF * np.sin(theta / 2)


def dielectric(s):
    zz, p = s.z[::4], s.dens[::4] / s.dens[::4].sum()
    distance = np.abs(zz[:, None] - zz[None, :])
    form = np.array([p @ np.exp(-q * distance) @ p for q in q_values])
    return 1 + 2 * np.pi * E2 / (EPS * q_values) * form / (np.pi * H2M)


def roughness_width(s, move_0, move_t, eps_q):
    """hbar/tau for displaced band steps and polarization sheets."""
    faces = [(0.0, s.xi, s.sheet, s.d0, move_0)]
    if s.t > 0:
        faces.append((-s.t, X - s.xi, SHEET * X - s.sheet, s.dt, move_t))
    h = s.dz
    response = np.zeros_like(q_values)
    for place, jump, charge, rho, move in faces:
        for j, q in enumerate(q_values):
            ahead = np.exp(-q * np.abs(s.z - place - h))
            behind = np.exp(-q * np.abs(s.z - place + h))
            moved = np.sum(s.dens * (ahead - behind)) * s.dz / (2 * h)
            sheet_part = -2 * np.pi * E2 * charge / (EPS * q) * moved
            response[j] += move * (U * jump * rho + sheet_part)
    power = np.pi * (ROUGH_H * ROUGH_L)**2
    power = power * np.exp(-(q_values * ROUGH_L)**2 / 4)
    return np.mean((1 - np.cos(theta)) * power
                   * (response / eps_q)**2) / H2M


eps_plain, eps_ain = dielectric(plain), dielectric(ain)
screen = np.mean((1 - np.cos(theta)) / eps_plain**2)
rough_plain = mobility(roughness_width(plain, 1, 0, eps_plain))
rough_conf = mobility(roughness_width(ain, 1, 1, eps_ain))
rough_ind = mobility(roughness_width(ain, 1, 0, eps_ain)
                     + roughness_width(ain, 0, 1, eps_ain))

f_ain = C * (SHEET - NS - ND)
f_bar = C * (SHEET * X - NS - ND)
surface = U * X + f_bar * D_BAR - plain.E0 - EF
extra_n = (SHEET - NS - ND) * T_AIN / (D_BAR + T_AIN)
mu_p, mu_a = mobility(w_plain), mobility(w_ain)
tot_p, tot_a = combine(mu_p, MU_OTHER), combine(mu_a, MU_OTHER)
warm_p, warm_a = combine(tot_p, MU_PHONON), combine(tot_a, MU_PHONON)

print(f"Inputs: m/m0 {MASS}, eps {EPS}, x {X}, U {U} eV")
print(f"Channel n {NS*1e14:.1e}, buffer n_d {ND*1e14:.1e} cm^-2")
print(f"Polarization sheet: AlN {SHEET*1e14:.2e}, "
      f"AlGaN {SHEET*X*1e14:.2e} cm^-2")
print(f"Lattice a {A_LAT}, c {C_LAT} nm; Omega {OMEGA:.5f} nm^3")
print(f"Interlayer {T_AIN} nm, AlGaN barrier {D_BAR} nm")
print(f"AlGaN step xU {X*U:.3f} eV; AlN step {U:.3f} eV")
print(f"Field: AlN {10*f_ain:.2f}, AlGaN {10*f_bar:.2f} MV/cm")
print(f"AlGaN edge behind AlN {X*U+f_ain*T_AIN:.3f} eV")
print(f"k_F {KF:.4f} nm^-1; E_F-E0 {EF*1e3:.1f} meV; "
      f"E_F/k_B {EF*sc.e/sc.k:.0f} K")
for name, s, f, e in (("no AlN", plain, forces[0], estimates[0]),
                      ("AlN", ain, forces[1], estimates[1])):
    print(f"[{name}] E0 {s.E0:.4f} eV; E1-E0 {(s.E1-s.E0)*1e3:.1f} meV")
    print(f"[{name}] psi(0)^2 {s.d0:.4f} nm^-1; GaN force {f:.4f} eV/nm")
    print(f"[{name}] step*psi(0)^2 {U*s.xi*s.d0:.4f} eV/nm")
    print(f"[{name}] probability: AlGaN {s.P_bar:.3e}, AlN {s.P_int:.3e}")
    print(f"[{name}] int psi^4 in AlGaN {s.I_bar:.3e} nm^-1")
    print(f"[{name}] kappa1 {e[0]:.3f}, kappa2 {e[1]:.3f} nm^-1, "
          f"T {e[2]:.3e}")
    print(f"[{name}] matching estimate/full integral {e[3]/s.I_bar:.3f}")
print(f"Alloy hbar/tau: no AlN {w_plain:.3e}, AlN {w_ain:.3e} eV")
print(f"Alloy rate 1/tau: no AlN {w_plain/HBAR:.3e}, "
      f"AlN {w_ain/HBAR:.3e} s^-1")
print(f"Alloy mobility: no AlN {mu_p:.3e}, AlN {mu_a:.3e} cm2/Vs")
print(f"k_F * mean free path, no AlN {2*EF/w_plain:.0f}")
print(f"Random lattice rate/formula {w_lattice/w_plain:.3f}")
print(f"Largest flat-barrier formula error {100*max(flat_errors):.3f} %")
print(f"Mesh 0.02->0.01 nm rate shift: no AlN {100*mesh_shift[0]:.3f}, "
      f"AlN {100*mesh_shift[1]:.3f} %")
print(f"Rate cut if AlN were as disordered as AlGaN {step_only:.1f} x")
print(f"Rate cut by 1 nm disorder-free AlGaN-height spacer "
      f"{clean_only:.1f} x")
print(f"Further cut by extra AlN polarization field {field_gain:.1f} x")
for t, m in scan:
    print(f"AlN {t} nm: alloy mobility {m:.3e} cm2/Vs")
for xi, m in impure:
    print(f"Interlayer Al fraction {xi}: alloy mobility {m:.3e} cm2/Vs")
for m_i, m in masses:
    print(f"AlN tunnelling mass {m_i} m0: alloy mobility {m:.3e} cm2/Vs")
print(f"Assumed other low-T mobility {MU_OTHER:.1e} cm2/Vs")
print(f"Total low-T: no AlN {tot_p:.0f}, AlN {tot_a:.0f} cm2/Vs; "
      f"gain {tot_a/tot_p:.2f}")
print(f"With rough 300 K phonon {MU_PHONON:.0f}: {warm_p:.0f} -> "
      f"{warm_a:.0f} cm2/Vs")
print(f"Screened/unscreened alloy rate, no AlN {screen:.3f}")
print(f"Roughness: rms {ROUGH_H} nm, correlation length {ROUGH_L} nm")
print(f"Roughness mobility, no AlN {rough_plain:.3e} cm2/Vs")
print(f"Roughness mobility, AlN conformal {rough_conf:.3e} cm2/Vs")
print(f"Roughness mobility, AlN independent {rough_ind:.3e} cm2/Vs")
print(f"Surface edge above E_F, no AlN {surface:.2f} eV")
print(f"Density rise at fixed surface potential, neglecting level shifts {extra_n*1e14:.2e} cm^-2")
print("verified")
```

Running it gives:

```
Inputs: m/m0 0.2, eps 9.0, x 0.25, U 1.9 eV
Channel n 5.0e+12, buffer n_d 2.0e+12 cm^-2
Polarization sheet: AlN 5.00e+13, AlGaN 1.25e+13 cm^-2
Lattice a 0.319, c 0.5185 nm; Omega 0.02285 nm^3
Interlayer 1.0 nm, AlGaN barrier 10.0 nm
AlGaN step xU 0.475 eV; AlN step 1.900 eV
Field: AlN 8.65, AlGaN 1.11 MV/cm
AlGaN edge behind AlN 1.340 eV
k_F 0.5605 nm^-1; E_F-E0 59.8 meV; E_F/k_B 694 K
[no AlN] E0 0.2297 eV; E1-E0 142.2 meV
[no AlN] psi(0)^2 0.1584 nm^-1; GaN force 0.0821 eV/nm
[no AlN] step*psi(0)^2 0.0753 eV/nm
[no AlN] probability: AlGaN 6.054e-02, AlN 0.000e+00
[no AlN] int psi^4 in AlGaN 4.934e-03 nm^-1
[no AlN] kappa1 1.135, kappa2 1.135 nm^-1, T 1.000e+00
[no AlN] matching estimate/full integral 1.121
[AlN] E0 0.2785 eV; E1-E0 145.0 meV
[AlN] psi(0)^2 0.0439 nm^-1; GaN force 0.0895 eV/nm
[AlN] step*psi(0)^2 0.0835 eV/nm
[AlN] probability: AlGaN 1.590e-05, AlN 7.006e-03
[AlN] int psi^4 in AlGaN 6.134e-10 nm^-1
[AlN] kappa1 3.283, kappa2 2.360 nm^-1, T 4.363e-02
[AlN] matching estimate/full integral 1.208
Alloy hbar/tau: no AlN 2.003e-04, AlN 2.490e-11 eV
Alloy rate 1/tau: no AlN 3.043e+11, AlN 3.783e+04 s^-1
Alloy mobility: no AlN 2.890e+04, AlN 2.325e+11 cm2/Vs
k_F * mean free path, no AlN 598
Random lattice rate/formula 0.967
Largest flat-barrier formula error 0.215 %
Mesh 0.02->0.01 nm rate shift: no AlN 0.056, AlN 0.316 %
Rate cut if AlN were as disordered as AlGaN 31.4 x
Rate cut by 1 nm disorder-free AlGaN-height spacer 244.0 x
Further cut by extra AlN polarization field 15.5 x
AlN 0.5 nm: alloy mobility 1.155e+08 cm2/Vs
AlN 1.0 nm: alloy mobility 2.325e+11 cm2/Vs
AlN 1.5 nm: alloy mobility 6.934e+14 cm2/Vs
Interlayer Al fraction 0.9: alloy mobility 1.459e+06 cm2/Vs
Interlayer Al fraction 0.5: alloy mobility 1.211e+05 cm2/Vs
AlN tunnelling mass 0.14 m0: alloy mobility 3.822e+10 cm2/Vs
AlN tunnelling mass 0.3 m0: alloy mobility 3.277e+12 cm2/Vs
Assumed other low-T mobility 3.0e+04 cm2/Vs
Total low-T: no AlN 14720, AlN 30000 cm2/Vs; gain 2.04
With rough 300 K phonon 2000: 1761 -> 1875 cm2/Vs
Screened/unscreened alloy rate, no AlN 0.511
Roughness: rms 0.1 nm, correlation length 5.0 nm
Roughness mobility, no AlN 5.616e+05 cm2/Vs
Roughness mobility, AlN conformal 4.625e+05 cm2/Vs
Roughness mobility, AlN independent 1.514e+04 cm2/Vs
Surface edge above E_F, no AlN 1.29 eV
Density rise at fixed surface potential, neglecting level shifts 3.91e+12 cm^-2
verified
```
